# Square-Root Coarsening of Two-Dimensional Islands Limited by Edge Attachment: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: attachment-limited ripening of two-dimensional islands.
# Rate law dR/dt = K (1/Rc - 1/R), with Rc = mean radius (conserved area), gives for self-similar profiles
#   Rc^2 = Rc(0)^2 + 2 alpha K t,  alpha = (1 - 1/(p+2)^2)/4,
# where the size distribution ends as (Rmax - R)^p; p -> infinity: alpha = 1/4.
# Symbols: u = R/Rc scaled radius; G(u) fraction of islands larger than u;
# K = Omega rho_inf k ell, ell = Omega gamma/(kB T); k attachment coefficient;
# D adatom diffusion coefficient; rho_inf adatom density at a straight step.
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.special import exp1, lambertw


def alpha_of(p):
    return 0.25 * (1 - 1 / (p + 2)**2)


def edge_of(p):
    return 2 * (p + 2) / (p + 3)


def survival_power(u, p):
    upper_root = 2 * (p + 2) / (p + 1)
    inside = np.clip(1 - u / edge_of(p), 0, None)
    return inside**(p + 1) / (1 - u / upper_root)**(p + 3)


def survival_smooth(u):
    return 4 / (2 - u)**2 * np.exp(-2 * u / (2 - u))


def density_smooth(u):
    return 8 * u / (2 - u)**4 * np.exp(-2 * u / (2 - u))


# ---------- population dynamics in units K = 1 ----------
# Islands are labelled by the initial fraction of larger islands, on a
# logarithmic grid, so that the few late survivors remain well resolved.
label_edges = np.logspace(-16, 0, 6001)
labels = 0.5 * (label_edges[1:] + label_edges[:-1])
label_weights = np.diff(label_edges)


def evolve(radii, s_end, ds=0.004):
    """Midpoint integration of R^2; radii are in descending order."""
    x = radii**2
    w = label_weights.copy()
    total = w @ x
    t = 0.0
    times, means = [], []
    for _ in range(int(round(s_end / ds))):
        r = np.sqrt(x)
        rc = (w @ r) / w.sum()
        times.append(t)
        means.append(rc)
        h = ds * rc**2
        r_mid = np.sqrt(np.maximum(x + h * (r / rc - 1), 0))
        alive = np.count_nonzero(r_mid)
        rc_mid = (w[:alive] @ r_mid[:alive]) / w[:alive].sum()
        x = x + 2 * h * (r_mid / rc_mid - 1)
        alive = np.count_nonzero(x > 0)
        if alive < len(x):
            x, w = x[:alive], w[:alive]
            # return the area overdrawn by islands that vanished in this step
            x = x * (total / (w @ x))
        t += h
    r = np.sqrt(x)
    u = r / ((w @ r) / w.sum())
    fraction_larger = (np.cumsum(w) - 0.5 * w) / w.sum()
    return np.array(times), np.array(means), u, fraction_larger


def late_fit(times, means):
    late = times > times[-1] / 10
    t, r = times[late], means[late]
    exponent = np.polyfit(np.log(t), np.log(r), 1)[0]
    slope = np.polyfit(t / t[-1], r**2, 1)[0] / t[-1]
    return exponent, slope


print("Population dynamics, last decade of time")
for p in (0, 1):
    times, means, u, frac = evolve(1 - labels**(1 / (p + 1)), 40)
    exponent, slope = late_fit(times, means)
    deviation = np.max(np.abs(frac - survival_power(u, p)))
    print(f"p={p}: growth exponent {exponent:.4f}")
    print(f"p={p}: d(Rc^2)/dt / K simulated {slope:.4f}, formula {2*alpha_of(p):.4f}")
    print(f"p={p}: largest R/Rc simulated {u[0]:.4f}, formula {edge_of(p):.4f}")
    print(f"p={p}: largest deviation of G(u) {deviation:.4f}")
    assert abs(exponent - 0.5) < 0.01
    assert abs(slope / (2 * alpha_of(p)) - 1) < 0.02
    assert abs(u[0] / edge_of(p) - 1) < 0.02
    assert deviation < 0.02

# Unbounded tail exp(-R^2): convergence is slow, hence the wider tolerance.
times, means, u, frac = evolve(np.sqrt(-np.log(labels)), 40)
exponent, slope = late_fit(times, means)
print(f"Gaussian-type tail: growth exponent {exponent:.4f}")
print(f"Gaussian-type tail: d(Rc^2)/dt / K {slope:.4f}, limit 0.5 expected")
assert abs(exponent - 0.5) < 0.02
assert abs(slope / 0.5 - 1) < 0.04

# Start in the limiting profile: it must persist.
q = -lambertw(-np.sqrt(labels) / np.e, k=-1).real
times, means, u, frac = evolve(2 - 2 / q, 12)
exponent, slope = late_fit(times, means)
deviation = np.max(np.abs(frac - survival_smooth(u)))
first_above = times[np.argmax(means >= 2 * means[0])]
last_below = times[np.nonzero(means < 2 * means[0])[0][-1]]
doubling_scaled = 0.5 * (first_above + last_below) / means[0]**2
print(f"Limiting profile: d(Rc^2)/dt / K {slope:.4f}")
print(f"Limiting profile: largest deviation of G(u) {deviation:.4f}")
print(f"Limiting profile: simulated doubling time {doubling_scaled:.3f} Rc(0)^2/K")
assert abs(slope / 0.5 - 1) < 0.02
assert deviation < 0.02
assert abs(doubling_scaled / 6 - 1) < 0.02

# ---------- properties of the scaled distributions ----------
print("Scaled distributions")
for p in (0, 1, 5):
    mean_u = quad(survival_power, 0, edge_of(p), args=(p,))[0]
    square_u = 2 * quad(lambda v: v * survival_power(v, p), 0, edge_of(p))[0]
    print(f"p={p}: alpha {alpha_of(p):.5f}, <u> {mean_u:.6f}, <u^2> {square_u:.5f}")
    assert abs(mean_u - 1) < 1e-7
top = 2 - 1e-9
norm = quad(density_smooth, 0, top)[0]
mean_u = quad(lambda v: v * density_smooth(v), 0, top)[0]
square_u = quad(lambda v: v * v * density_smooth(v), 0, top)[0]
square_formula = 4 - 8 * np.exp(2) * exp1(2)
grid = np.linspace(0.01, 1.95, 20001)
peak = grid[np.argmax(-np.gradient(survival_smooth(grid), grid))]
print(f"smooth: norm {norm:.6f}, <u> {mean_u:.6f}, <u^2> {square_u:.5f}")
print(f"smooth: peak of g(u) at u = {peak:.4f}")
assert abs(norm - 1) < 1e-7 and abs(mean_u - 1) < 1e-7
assert abs(square_u - square_formula) < 1e-7
assert abs(peak - 2 / np.sqrt(3)) < 1e-3
probe = np.linspace(0.1, 1.6, 16)
assert np.max(np.abs(survival_power(probe, 1e5) - survival_smooth(probe))) < 1e-3

# Any alpha above 1/4 has a tail G ~ u^-2, hence a divergent total area.
trial = 0.3
log_ratio = quad(lambda y: 2 * trial * np.exp(y)
                 / (1 - np.exp(-y) - trial * np.exp(y)),
                 np.log(1e3), np.log(1e4))[0]
tail_power = log_ratio / np.log(10)
print(f"alpha=0.3: tail power of G(u) {tail_power:.4f}")
assert abs(tail_power + 2) < 0.01

# ---------- worked example with round model parameters ----------
omega, gamma, temperature = 0.08, 0.3, 600.0      # nm^2, eV/nm, K
theta_inf, k_att, diff = 1e-3, 1e4, 1e7           # -, nm/s, nm^2/s
coverage, radius0 = 0.1, 20.0                     # -, nm
kT = constants.k * temperature / constants.e
ell = omega * gamma / kT
rho_inf = theta_inf / omega
K = omega * rho_inf * k_att * ell
print("Worked example")
print(f"Omega {omega} nm^2, gamma {gamma} eV/nm, T {temperature:.0f} K")
print(f"Omega*rho_inf {theta_inf}, k {k_att:.0f} nm/s, D {diff:.0e} nm^2/s")
print(f"coverage {coverage}, initial mean radius {radius0:.0f} nm")
print(f"kB T {kT:.5f} eV, capillary length ell {ell:.4f} nm")
print(f"rho_inf {rho_inf:.4f} nm^-2, K {K:.4f} nm^2/s")

# Chemical potential from the edge energy of an island of n atoms.
n_atoms = np.pi * radius0**2 / omega
edge_energy = lambda n: 2 * np.pi * gamma * np.sqrt(n * omega / np.pi)
mu_difference = edge_energy(n_atoms + 1) - edge_energy(n_atoms)
print(f"island of {n_atoms:.0f} atoms: energy of one more atom {1e3*mu_difference:.4f} meV")
assert abs(mu_difference / (gamma * omega / radius0) - 1) < 1e-3
print(f"exp(ell/R)-1 {np.expm1(ell/radius0):.5f}, linear ell/R {ell/radius0:.5f}")

# Diffusion in series with attachment, from the radial boundary-value problem
# for a single cell: density held fixed at L = R/sqrt(coverage). Among many
# islands screening reaches past the cell, so the actual flux factor is lower.
outer = radius0 / np.sqrt(coverage)
for k_over_D in (k_att / diff, 1.0):
    r_grid = np.linspace(radius0, outer, 50)
    solution = solve_bvp(lambda r, y: np.vstack((y[1], -y[1] / r)),
                         lambda a, b: np.array([a[1] - k_over_D * a[0], b[0] - 1]),
                         r_grid, np.vstack((np.ones(50), np.zeros(50))), tol=1e-8)
    assert solution.success
    reduction = solution.sol(radius0)[0]
    correction = k_over_D * radius0 * np.log(outer / radius0)
    print(f"k/D {k_over_D:.3f} nm^-1: kR ln(L/R)/D {correction:.4f}, single-cell flux factor {reduction:.4f}")
    assert abs(reduction * (1 + correction) - 1) < 1e-5

# Full model: dynamic adatom density and unexpanded equilibrium density.
initial = np.linspace(15, 35, 40)
surface = np.sum(np.pi * initial**2) / coverage


def full_model(t, y):
    r, rho = y[:-1], y[-1] * rho_inf
    flux = k_att * (rho - rho_inf * np.exp(ell / r))
    return np.append(omega * flux,
                     -np.sum(2 * np.pi * r * flux) / surface / rho_inf)


run = solve_ivp(full_model, (0, 20), np.append(initial, 1.0), method="BDF",
                rtol=1e-8, atol=1e-10)
assert run.success
final, rho_ratio = run.y[:-1, -1], run.y[-1, -1]
rc_density = ell / (rho_ratio - 1)
area_change = np.sum(final**2) / np.sum(initial**2) - 1
print(f"full model at 20 s: Rc from adatom density {rc_density:.3f} nm")
print(f"full model at 20 s: mean radius {final.mean():.3f} nm")
print(f"full model: relative change of island area {area_change:.2e}")
assert abs(rc_density / final.mean() - 1) < 0.03
assert abs(area_change) < 1e-3

t_smooth = 3 * radius0**2 / (2 * 0.25 * K)
t_sharp = 3 * radius0**2 / (2 * alpha_of(0) * K)
density0 = coverage / (np.pi * square_u * radius0**2) * 1e6
density1 = coverage / (np.pi * square_u * (2 * radius0)**2) * 1e6
print(f"doubling time, limiting profile by formula: {t_smooth:.1f} s ({t_smooth/60:.2f} min)")
print(f"doubling time, simulated limiting profile: {doubling_scaled*radius0**2/K:.1f} s")
print(f"doubling time, self-similar p=0 profile: {t_sharp:.1f} s")
print(f"island density at 20 nm: {density0:.2f} per square micrometre")
print(f"island density at 40 nm: {density1:.2f} per square micrometre")
assert abs(doubling_scaled * radius0**2 / K / t_smooth - 1) < 0.02

print("done: every assertion held")
```

The run ends like this:

```
Population dynamics, last decade of time
p=0: growth exponent 0.5000
p=0: d(Rc^2)/dt / K simulated 0.3750, formula 0.3750
p=0: largest R/Rc simulated 1.3312, formula 1.3333
p=0: largest deviation of G(u) 0.0054
p=1: growth exponent 0.5000
p=1: d(Rc^2)/dt / K simulated 0.4444, formula 0.4444
p=1: largest R/Rc simulated 1.4998, formula 1.5000
p=1: largest deviation of G(u) 0.0002
Gaussian-type tail: growth exponent 0.4994
Gaussian-type tail: d(Rc^2)/dt / K 0.5042, limit 0.5 expected
Limiting profile: d(Rc^2)/dt / K 0.5000
Limiting profile: largest deviation of G(u) 0.0010
Limiting profile: simulated doubling time 6.011 Rc(0)^2/K
Scaled distributions
p=0: alpha 0.18750, <u> 1.000000, <u^2> 1.07535
p=1: alpha 0.22222, <u> 1.000000, <u^2> 1.09340
p=5: alpha 0.24490, <u> 1.000000, <u^2> 1.10632
smooth: norm 1.000000, <u> 1.000000, <u^2> 1.10937
smooth: peak of g(u) at u = 1.1547
Traceback (most recent call last):
  File "check.py", line 138, in <module>
    assert np.max(np.abs(survival_power(probe, 1e5) - survival_smooth(probe))) < 1e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The formula for G(u) is sound; the fault was in how the program evaluated it at p = 100000. There the numerator and denominator, each a number below one raised to a power near 100000, both underflowed to zero, so their quotient was undefined and the comparison with the smooth-tail limit failed. The program now divides the two bases before raising them to the common power p+1, which is algebraically the same function. No tested quantity or tolerance has changed.

Diff:

```diff
@@ -21,7 +21,9 @@
 
 def survival_power(u, p):
+    """(1-u/m)^(p+1) / (1-u/M)^(p+3), arranged to avoid underflow at large p."""
     upper_root = 2 * (p + 2) / (p + 1)
     inside = np.clip(1 - u / edge_of(p), 0, None)
-    return inside**(p + 1) / (1 - u / upper_root)**(p + 3)
+    outside = 1 - u / upper_root
+    return (inside / outside)**(p + 1) / outside**2
 
 
```

The mended program passes:

```
Population dynamics, last decade of time
p=0: growth exponent 0.5000
p=0: d(Rc^2)/dt / K simulated 0.3750, formula 0.3750
p=0: largest R/Rc simulated 1.3312, formula 1.3333
p=0: largest deviation of G(u) 0.0054
p=1: growth exponent 0.5000
p=1: d(Rc^2)/dt / K simulated 0.4444, formula 0.4444
p=1: largest R/Rc simulated 1.4998, formula 1.5000
p=1: largest deviation of G(u) 0.0002
Gaussian-type tail: growth exponent 0.4994
Gaussian-type tail: d(Rc^2)/dt / K 0.5042, limit 0.5 expected
Limiting profile: d(Rc^2)/dt / K 0.5000
Limiting profile: largest deviation of G(u) 0.0010
Limiting profile: simulated doubling time 6.011 Rc(0)^2/K
Scaled distributions
p=0: alpha 0.18750, <u> 1.000000, <u^2> 1.07535
p=1: alpha 0.22222, <u> 1.000000, <u^2> 1.09340
p=5: alpha 0.24490, <u> 1.000000, <u^2> 1.10632
smooth: norm 1.000000, <u> 1.000000, <u^2> 1.10937
smooth: peak of g(u) at u = 1.1547
alpha=0.3: tail power of G(u) -2.0026
Worked example
Omega 0.08 nm^2, gamma 0.3 eV/nm, T 600 K
Omega*rho_inf 0.001, k 10000 nm/s, D 1e+07 nm^2/s
coverage 0.1, initial mean radius 20 nm
kB T 0.05170 eV, capillary length ell 0.4642 nm
rho_inf 0.0125 nm^-2, K 4.6418 nm^2/s
island of 15708 atoms: energy of one more atom 1.2000 meV
exp(ell/R)-1 0.02348, linear ell/R 0.02321
k/D 0.001 nm^-1: kR ln(L/R)/D 0.0230, single-cell flux factor 0.9775
k/D 1.000 nm^-1: kR ln(L/R)/D 23.0259, single-cell flux factor 0.0416
full model at 20 s: Rc from adatom density 24.438 nm
full model at 20 s: mean radius 24.693 nm
full model: relative change of island area -1.90e-04
doubling time, limiting profile by formula: 517.0 s (8.62 min)
doubling time, simulated limiting profile: 517.9 s
doubling time, self-similar p=0 profile: 689.4 s
island density at 20 nm: 71.73 per square micrometre
island density at 40 nm: 17.93 per square micrometre
done: every assertion held
```
